# Choosing an outgoing-wave boundary or WKB for inversion-layer tunnelling lifetimes: test program

```python
# RESULT UNDER TEST: the ground state of a silicon inversion layer behind a thin
# oxide has a complex energy E = Er - i*Gamma/2 (outgoing wave in the gate), and
# its decay rate Gamma/hbar is close to attempt frequency times WKB transmission,
#   f = e*F/(2*hbar*ks),  T = Ts*Tg*exp(-2S),
# Ts, Tg = 4*v1*v2/(v1^2+v2^2) at the silicon and gate faces of the oxide.
# Geometry: silicon z>0 (potential e*F*z), oxide -t<z<0 (phi + e*Fox*z),
# gate z<-t (constant -e*Fox*t). psi and psi'/mass are continuous.
# Internal units: eV, nm, s; masses in units of the free-electron mass.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import splu
from scipy.special import ai_zeros

mp.mp.dps = 30
HBAR = sc.hbar / sc.e                                # eV s
B0 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18         # hbar^2/(2 m0), eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9                     # e^2/eps0, eV nm
EPS_SI, EPS_OX = 11.7, 3.9
N_INV, N_DEP = 0.1, 0.01                             # sheet densities, nm^-2
M_LONG, M_TRANS = 0.916, 0.19
TEMP = 300.0

base = dict(
    field=COUL / EPS_SI * (N_DEP + N_INV / 2),       # e*F in the well, eV/nm
    oxfield=COUL / EPS_OX * (N_DEP + N_INV),         # e*Fox, eV/nm
    t=1.5, phi=3.1, ms=M_LONG, mo=0.5, mg=M_LONG, drop=0.0)


def changed(p, **new):
    q = dict(p)
    q.update(new)
    return q


def airy_length(mass, slope):
    return mp.mpf(B0 / mass / slope) ** (mp.mpf(1) / 3)


def oxide_wave(E, z, p):
    """psi and dpsi/dz in the oxide, for an outgoing gate wave with psi(-t)=1."""
    k = mp.sqrt((E + p['oxfield'] * p['t'] + p['drop']) * p['mg'] / B0)
    l = airy_length(p['mo'], p['oxfield'])
    xi_t = (-p['t'] + (p['phi'] - E) / p['oxfield']) / l
    xi = (z + (p['phi'] - E) / p['oxfield']) / l
    slope_t = -1j * k * p['mo'] / p['mg'] * l
    ca = mp.pi * (mp.airybi(xi_t, derivative=1) - mp.airybi(xi_t) * slope_t)
    cb = mp.pi * (mp.airyai(xi_t) * slope_t - mp.airyai(xi_t, derivative=1))
    psi = ca * mp.airyai(xi) + cb * mp.airybi(xi)
    dpsi = (ca * mp.airyai(xi, derivative=1)
            + cb * mp.airybi(xi, derivative=1)) / l
    return psi, dpsi


def secular(E, p):
    psi, dpsi = oxide_wave(E, 0, p)
    l = airy_length(p['ms'], p['field'])
    x = -E / (p['field'] * l)
    return (dpsi / p['mo'] * mp.airyai(x)
            - psi * mp.airyai(x, derivative=1) / (l * p['ms']))


def start_energy(p, n=1):
    """Hard-wall Airy level lowered by the finite penetration into the oxide."""
    l = float(airy_length(p['ms'], p['field']))
    hard = -ai_zeros(n)[0][n - 1] * p['field'] * l
    kappa = np.sqrt((p['phi'] - hard) * p['mo'] / B0)
    return hard, hard - p['field'] * p['mo'] / (p['ms'] * kappa)


def siegert(p, n=1, digits=30):
    """Complex secant iteration; returns E, Gamma and the number of steps."""
    with mp.workdps(digits):
        guess = start_energy(p, n)[1]
        e_old, e_new = mp.mpc(guess), mp.mpc(guess + 1e-4)
        f_old, f_new = secular(e_old, p), secular(e_new, p)
        for count in range(1, 41):
            step = -f_new * (e_new - e_old) / (f_new - f_old)
            e_old, f_old = e_new, f_new
            e_new = e_new + step
            if abs(step) < mp.mpf(10) ** (5 - digits):
                break
            f_new = secular(e_new, p)
        else:
            raise RuntimeError('secant iteration did not converge')
    assert abs(float(e_new.real) - guess) < 0.03 and e_new.imag < 0
    return e_new, float(-2 * e_new.imag), count


def wkb(E, p):
    """Attempt frequency (1/s), interface factors, bare exponential."""
    top, end = p['phi'] - E, p['phi'] - E - p['oxfield'] * p['t']
    v_s = np.sqrt(E / p['ms'])
    v_0, v_t = np.sqrt(top / p['mo']), np.sqrt(end / p['mo'])
    v_g = np.sqrt((E + p['oxfield'] * p['t'] + p['drop']) / p['mg'])
    f = p['field'] / (2 * HBAR * np.sqrt(E * p['ms'] / B0))
    two_s = 4 / (3 * p['oxfield']) * np.sqrt(p['mo'] / B0) * (top**1.5 - end**1.5)
    face_s = 4 * v_s * v_0 / (v_s**2 + v_0**2)
    face_g = 4 * v_g * v_t / (v_g**2 + v_t**2)
    return f, face_s, face_g, np.exp(-two_s)


def chain(p, h, gate_cells, depth=10.0):
    """Finite-volume lattice; interfaces lie on nodes."""
    nt = int(round(p['t'] / h))
    idx = np.arange(-nt - gate_cells, int(round(depth / h)) + 1)
    z = idx * h
    gate_v = -p['oxfield'] * p['t']
    ox_v = p['phi'] + p['oxfield'] * z
    v = np.where(idx > 0, p['field'] * z, np.where(idx > -nt, ox_v, gate_v))
    v[idx == 0] = p['phi'] / 2
    v[idx == -nt] = (p['phi'] + 2 * gate_v) / 2
    mid = idx[:-1] + 0.5
    mass = np.where(mid > 0, p['ms'], np.where(mid > -nt, p['mo'], p['mg']))
    bond = B0 / mass / h**2
    left, right = B0 / p['mg'] / h**2, B0 / p['ms'] / h**2
    diag = v + np.r_[left, bond] + np.r_[bond, right]
    return idx, nt, diag, bond, left, gate_v


def open_chain(p, h):
    """Lattice eigenvalue with an outgoing lattice wave in the gate."""
    idx, nt, diag, bond, left, gate_v = chain(p, h, 1)
    E = complex(start_energy(p)[1])
    x = np.ones(len(idx), complex)
    for _ in range(12):
        c = 1 - (E - gate_v) / (2 * left)
        lam = c + 1j * np.sqrt(1 - c * c)
        d = diag.astype(complex)
        d[0] -= left * lam
        ab = np.zeros((3, len(idx)), complex)
        ab[0, 1:], ab[2, :-1] = -bond, -bond
        ab[1] = d - (E.real + 1e-5)
        x = solve_banded((1, 1), ab, x)
        x /= np.linalg.norm(x)
        hx = d * x
        hx[:-1] -= bond * x[1:]
        hx[1:] -= bond * x[:-1]
        E = np.vdot(x, hx).real - 1j * left * lam.imag * abs(x[0])**2
    return E


# ---- complex energy of the worked example, against the open lattice
E, gamma, steps = siegert(base)
Er = float(E.real)
rate = gamma / HBAR
coarse, fine = open_chain(base, 0.01), open_chain(base, 0.005)
lattice = (4 * fine - coarse) / 3
gamma_lattice = -2 * lattice.imag
assert abs(lattice.real - Er) < 1e-5
assert abs(gamma_lattice / gamma - 1) < 1e-3
gamma15 = siegert(base, digits=15)[1]

# ---- flux identity and attempt frequency, by quadrature of the wave function
nodes, weights = np.polynomial.legendre.leggauss(60)
t = base['t']
norm_ox = sum(w * t / 2 * float(abs(oxide_wave(E, (x - 1) * t / 2, base)[0])**2)
              for x, w in zip(nodes, weights))
psi0, dpsi0 = oxide_wave(E, 0, base)
l_si = airy_length(base['ms'], base['field'])
shift = E / (base['field'] * l_si)
norm_si = sum(w * 5 * float(abs(psi0 * mp.airyai(5 * (x + 1) / l_si - shift)
                                / mp.airyai(-shift))**2)
              for x, w in zip(nodes, weights))
k_gate = mp.sqrt((E + base['oxfield'] * t) * base['mg'] / B0)
flux = 2 * B0 / base['mg'] * float(k_gate.real) / HBAR
assert abs(flux / (norm_ox + norm_si) / rate - 1) < 1e-7
k_si = np.sqrt(Er * base['ms'] / B0)
amp2 = float(abs(psi0 + 1j * dpsi0 * base['ms'] / base['mo'] / k_si)**2) / 4
incoming = 2 * B0 / base['ms'] * k_si / HBAR * amp2
f_wave, t_wave = incoming / norm_si, flux / incoming
assert abs(f_wave / wkb(Er, base)[0] - 1) < 1e-6

# ---- WKB estimate from its own starting energy
hard, E_start = start_energy(base)
f, face_s, face_g, bare = wkb(E_start, base)
trans = face_s * face_g * bare
action = quad(lambda z: 2 * np.sqrt((base['phi'] + base['oxfield'] * z - E_start)
                                    * base['mo'] / B0), -t, 0)[0]
assert abs(np.exp(-action) / bare - 1) < 1e-8
assert abs(E_start - Er) < 1e-3
table = []
for thick in (1.0, 1.5, 2.0, 2.5):
    p = changed(base, t=thick)
    r = siegert(p)[1] / HBAR
    a, b, c, d = wkb(start_energy(p)[1], p)
    table.append((thick, 1 / r, a * b * c * d / r, a * d / r))
table = np.array(table)
assert np.all(abs(table[:, 2] - 1) < 0.02)
assert np.ptp(table[:, 3]) > 0.2

# ---- survival probability in real time: low thin barrier, long closed gate
quick = changed(base, phi=1.0, t=0.5)
rate_quick = siegert(quick)[1] / HBAR
idx, nt, diag, bond, _, _ = chain(quick, 0.025, 8000)
inside = np.where(idx > -nt)[0]
first = inside[0]
vec = eigh_tridiagonal(diag[first:], -bond[first:], select='i',
                       select_range=(0, 0))[1][:, 0]
psi = np.zeros(len(idx), complex)
psi[first:] = vec
dt = 0.2e-15
c = 0.5j * dt / HBAR
solver = splu(diags([-c * bond, 1 + c * diag, -c * bond], [-1, 0, 1]).tocsc())
times, survive = [], []
for n in range(1, 3501):
    psi = 2 * solver.solve(psi) - psi
    if n >= 750 and n % 10 == 0:
        times.append(n * dt)
        survive.append(np.sum(abs(psi[first:])**2))
rate_time = -np.polyfit(times, np.log(survive), 1)[0]
assert abs(rate_time / rate_quick - 1) < 0.02

# ---- self-consistent well (one filled subband, hard wall)
h = 0.02
z = h * np.arange(1, 601)
pot = base['field'] * z
b_si = B0 / M_LONG
for _ in range(100):
    val, vec = eigh_tridiagonal(2 * b_si / h**2 + pot,
                                np.full(len(z) - 1, -b_si / h**2),
                                select='i', select_range=(0, 0))
    dens = vec[:, 0]**2 / h
    inner = np.cumsum(dens) * h - dens * h / 2
    slope = COUL / EPS_SI * (N_DEP + N_INV * (1 - np.r_[0, inner]))
    new_pot = cumulative_trapezoid(slope, dx=h)
    change = np.max(abs(new_pot - pot))
    pot = 0.5 * (pot + new_pot)
assert change < 1e-8
E_hartree = val[0]
wall_field = b_si * dens[0] / h**2
assert abs(wall_field / base['field'] - 1) < 3e-3

# ---- sizes of neglected effects, as factors on the rate


def factor(**new):
    return siegert(changed(base, **new))[1] / gamma


x = (np.arange(20000) + 0.5) * t / 20000
refl = (EPS_OX - EPS_SI) / (EPS_OX + EPS_SI)
image = sum(refl**(2 * n + 1) * (1 / (x + n * t) + 1 / (t - x + n * t))
            for n in range(30))
image = image + sum(2 * refl**(2 * n) / (n * t) for n in range(1, 30))
image = image * COUL / (16 * np.pi * EPS_OX)
height = base['phi'] - base['oxfield'] * x - Er
kap = np.sqrt(base['mo'] / B0)
image_factor = np.exp(2 * kap * np.mean(
    np.sqrt(height) - np.sqrt(np.maximum(height + image, 0))) * t)

dos0 = 2 * M_TRANS / (2 * np.pi * B0)
e_plane = N_INV / dos0 / 2
plane_factor = factor(phi=base['phi'] - e_plane * (1 - M_TRANS / base['mo']))
E_sc = E_hartree - (hard - E_start)
well_factor = np.prod(wkb(E_sc, base)) / np.prod(wkb(E_start, base))
N_POLY = 0.1                                         # gate donors, nm^-3
poly_drop = COUL / EPS_SI * (N_INV + N_DEP)**2 / (2 * N_POLY)
mobility = 200.0                                     # cm^2/Vs, rough
t_coll = mobility * 1e-4 * M_TRANS * sc.m_e / sc.e
broad = HBAR / t_coll
broad_factor = np.prod(wkb(Er + broad, base)) / np.prod(wkb(Er, base))

side = changed(base, ms=M_TRANS, mg=M_TRANS)
levels = [(siegert(base), 2, M_TRANS), (siegert(base, 2), 2, M_TRANS),
          (siegert(side), 4, np.sqrt(M_TRANS * M_LONG))]
en = np.array([float(s[0].real) for s, _, _ in levels])
rates = np.array([s[1] / HBAR for s, _, _ in levels])
dos = np.array([g * m / (2 * np.pi * B0) for _, g, m in levels])
kT = sc.k * TEMP / sc.e


def filling(mu):
    return dos * kT * np.logaddexp(0, (mu - en) / kT)


mu = brentq(lambda m: filling(m).sum() - N_INV, -1, 2)
share = filling(mu) / N_INV
mean_rate = np.sum(share * rates)
current = sc.e * N_INV * 1e14 * rate                 # A/cm^2

# ---- output
print(f"inversion, depletion density: {N_INV*1e14:.2e}, {N_DEP*1e14:.2e} cm^-2")
print(f"permittivities Si, SiO2: {EPS_SI}, {EPS_OX}")
print(f"oxide thickness {t} nm, barrier {base['phi']} eV")
print(f"masses Si, oxide, gate: {base['ms']}, {base['mo']}, {base['mg']} m0")
print(f"well field F: {base['field']*10:.3f} MV/cm")
print(f"oxide field Fox: {base['oxfield']*10:.3f} MV/cm")
print(f"oxide voltage drop: {base['oxfield']*t:.4f} V")
print(f"Airy length in silicon: {float(l_si):.4f} nm")
print(f"hard-wall level: {hard:.5f} eV")
print(f"starting energy with penetration: {E_start:.5f} eV")
print(f"complex energy, real part Er: {Er:.6f} eV")
print(f"width Gamma: {gamma:.5e} eV, secant steps: {steps}")
print(f"open lattice: Er {lattice.real:.6f} eV, Gamma {gamma_lattice:.5e} eV")
print(f"Gamma relative change at 15 digits: {abs(gamma15/gamma-1):.1e}")
print(f"decay rate: {rate:.4e} 1/s")
print(f"lifetime: {1/rate:.4e} s = {1e6/rate:.4f} us")
print(f"flux over norm: {flux/(norm_ox+norm_si):.4e} 1/s")
print(f"probability inside oxide: {norm_ox/(norm_ox+norm_si):.3e}")
print(f"attempt frequency from wave: {f_wave:.5e} 1/s")
print(f"attempt frequency, classical at starting energy: {f:.5e} 1/s")
print(f"transmission from wave: {t_wave:.4e}")
print(f"WKB exponent 2S: {action:.4f}, exp(-2S): {bare:.4e}")
print(f"interface factors Si, gate: {face_s:.4f}, {face_g:.4f}")
print(f"WKB transmission with factors: {trans:.4e}")
print(f"WKB rate: {f*trans:.4e} 1/s, lifetime {1e6/(f*trans):.4f} us")
print("t (nm) | lifetime (s) | WKB/exact rate | bare WKB/exact rate")
for row in table:
    print(f"{row[0]:.1f} | {row[1]:.4e} | {row[2]:.4f} | {row[3]:.4f}")
print(f"time test: barrier {quick['phi']} eV, thickness {quick['t']} nm")
print(f"time test rates: propagated {rate_time:.4e}, "
      f"complex energy {rate_quick:.4e} 1/s")
print(f"leakage current density, ground state only: {current:.3f} A/cm^2")
print("Neglected effects, factor on the ground-state rate:")
print(f"oxide mass 0.4 m0: {factor(mo=0.4):.3f}")
print(f"oxide thinner by 0.1 nm: {factor(t=t-0.1):.3f}")
print(f"static image force (exponent only): {image_factor:.3f}")
print(f"mean in-plane energy {e_plane*1e3:.1f} meV (T=0): {plane_factor:.3f}")
print(f"Hartree hard-wall level {E_hartree:.4f} eV: {well_factor:.3f}")
print(f"Hartree mean field from wall slope: {wall_field*10:.3f} MV/cm")
print(f"gate donors {N_POLY*1e21:.1e} cm^-3, depletion drop {poly_drop:.4f} V")
print(f"that drop taken as abrupt: {factor(drop=poly_drop):.3f}")
print(f"mobility {mobility:.0f} cm^2/Vs: collision time {t_coll*1e15:.1f} fs")
print(f"energy raised by broadening {broad*1e3:.1f} meV: {broad_factor:.3f}")
print(f"levels 0, 1, side-valley 0: {en[0]:.4f}, {en[1]:.4f}, {en[2]:.4f} eV")
print(f"their lifetimes (side-valley in-plane momentum ignored): {1e6/rates[0]:.4f}, {1e6/rates[1]:.4f}, "
      f"{1e6/rates[2]:.4f} us")
print(f"their shares at {TEMP:.0f} K: {share[0]:.3f}, {share[1]:.3f}, {share[2]:.3f}")
print(f"population-averaged rate / ground-state rate (same neglect): {mean_rate/rate:.3f}")
print("tests ok")
```

It prints:

```
inversion, depletion density: 1.00e+13, 1.00e+12 cm^-2
permittivities Si, SiO2: 11.7, 3.9
oxide thickness 1.5 nm, barrier 3.1 eV
masses Si, oxide, gate: 0.916, 0.5, 0.916 m0
well field F: 0.928 MV/cm
oxide field Fox: 5.104 MV/cm
oxide voltage drop: 0.7656 V
Airy length in silicon: 0.7653 nm
hard-wall level: 0.16604 eV
starting energy with penetration: 0.15788 eV
complex energy, real part Er: 0.157916 eV
width Gamma: 7.06626e-10 eV, secant steps: 5
open lattice: Er 0.157916 eV, Gamma 7.06626e-10 eV
Gamma relative change at 15 digits: 7.1e-10
decay rate: 1.0736e+06 1/s
lifetime: 9.3149e-07 s = 0.9315 us
flux over norm: 1.0736e+06 1/s
probability inside oxide: 1.383e-03
attempt frequency from wave: 3.61770e+13 1/s
attempt frequency, classical at starting energy: 3.61809e+13 1/s
transmission from wave: 2.9716e-08
WKB exponent 2S: 17.3701, exp(-2S): 2.8594e-08
interface factors Si, gate: 0.6651, 1.5630
WKB transmission with factors: 2.9725e-08
WKB rate: 1.0755e+06 1/s, lifetime 0.9298 us
t (nm) | lifetime (s) | WKB/exact rate | bare WKB/exact rate
1.0 | 4.4236e-09 | 1.0016 | 1.1178
1.5 | 9.3149e-07 | 1.0018 | 0.9637
2.0 | 1.4989e-04 | 1.0018 | 0.8687
2.5 | 1.7810e-02 | 1.0016 | 0.8073
time test: barrier 1.0 eV, thickness 0.5 nm
time test rates: propagated 3.5668e+12, complex energy 3.5736e+12 1/s
leakage current density, ground state only: 1.720 A/cm^2
Neglected effects, factor on the ground-state rate:
oxide mass 0.4 m0: 5.244
oxide thinner by 0.1 nm: 2.857
static image force (exponent only): 3.856
mean in-plane energy 31.5 meV (T=0): 1.075
Hartree hard-wall level 0.2144 eV: 1.206
Hartree mean field from wall slope: 0.928 MV/cm
gate donors 1.0e+20 cm^-3, depletion drop 0.0936 V
that drop taken as abrupt: 1.030
mobility 200 cm^2/Vs: collision time 21.6 fs
energy raised by broadening 30.5 meV: 1.125
levels 0, 1, side-valley 0: 0.1579, 0.2821, 0.2431 eV
their lifetimes (side-valley in-plane momentum ignored): 0.9315, 0.5761, 0.1328 us
their shares at 300 K: 0.704, 0.015, 0.281
population-averaged rate / ground-state rate (same neglect): 2.701
tests ok
```
